\section*{Margin comments on the reactant floor in oxidation--conversion--fluorination etching of silicon}

\paragraph{The result under comment.}
Silicon is etched in cycles with $\mathrm{O_2}$, $\mathrm{HF}$ and trimethylaluminium, $\mathrm{Al(CH_3)_3}$. Write $\mathrm{Me}$ for $\mathrm{CH_3}$. If silicon leaves as $\mathrm{SiMe_4}$ and aluminium as $\mathrm{AlFMe_2}$, then each silicon atom removed requires at least
\begin{equation}
1\ \mathrm{O_2},\qquad 4\ \mathrm{HF},\qquad 4\ \mathrm{AlMe_3}.
\label{eq:floor}
\end{equation}
Of the four $\mathrm{AlMe_3}$, $4/3$ convert $\mathrm{SiO_2}$ and $8/3$ remove $\mathrm{AlF_3}$. The least areal dose per cycle is each number times the atom density of silicon times the thickness of silicon lost per cycle.

\paragraph{On ``if'': the premises.}
Four premises are used.
\begin{enumerate}
\item The reactants supplied are $\mathrm{O_2}$, $\mathrm{HF}$ and $\mathrm{AlMe_3}$. No other gas supplies atoms to the reaction.
\item The process is periodic. After one full cycle the surface layer holds the same number of atoms of each element as before, and nothing accumulates on the chamber walls. The net change in the solids is the loss of crystalline silicon.
\item The gaseous products are $\mathrm{SiMe_4}$, $\mathrm{AlFMe_2}$, $\mathrm{H_2O}$ and possibly $\mathrm{CH_4}$. Unreacted reactants may also leave.
\item For the division of $\mathrm{AlMe_3}$ into two parts, the reaction follows the path oxidation, conversion to $\mathrm{Al_2O_3}$, fluorination to $\mathrm{AlF_3}$, and removal by ligand exchange.
\end{enumerate}
Methane is admitted in premise 3 so that the word ``at least'' can be proved against a path that wastes methyl groups. All quantities below are numbers of molecules per silicon atom removed, unless an area is named.

\paragraph{On the coefficients of the single steps.}
Oxidation places two oxygen atoms on each silicon atom:
\begin{equation}
\mathrm{Si+O_2\longrightarrow SiO_2}.
\label{eq:ox}
\end{equation}
For the conversion, let one $\mathrm{SiO_2}$ react with $p$ molecules of $\mathrm{AlMe_3}$ to give one $\mathrm{SiMe_4}$ and $r$ units of $\mathrm{Al_2O_3}$. The methyl balance is $3p=4$ and the oxygen balance is $2=3r$. Hence $p=4/3$ and $r=2/3$, and the aluminium balance $p=2r$ is satisfied. Multiplication by three gives
\begin{equation}
\mathrm{3\,SiO_2+4\,AlMe_3\longrightarrow 2\,Al_2O_3+3\,SiMe_4}.
\label{eq:conv}
\end{equation}
In the fluorination, the two aluminium atoms of $\mathrm{Al_2O_3}$ take up six fluorine atoms. The six hydrogen atoms released from $\mathrm{HF}$ combine with the three oxygen atoms:
\begin{equation}
\mathrm{Al_2O_3+6\,HF\longrightarrow 2\,AlF_3+3\,H_2O}.
\label{eq:fluor}
\end{equation}
For the removal, let one $\mathrm{AlF_3}$ react with $p'$ molecules of $\mathrm{AlMe_3}$ to give $q$ molecules of $\mathrm{AlFMe_2}$. Fluorine requires $q=3$, and aluminium requires $1+p'=q$, so $p'=2$. The methyl balance $3p'=2q$ then reads $6=6$. Thus
\begin{equation}
\mathrm{AlF_3+2\,AlMe_3\longrightarrow 3\,AlFMe_2}.
\label{eq:lig}
\end{equation}

\paragraph{On adding the steps.}
The four equations cannot be added as they stand, because their intermediates would not cancel. Let $\xi_1,\xi_2,\xi_3,\xi_4$ be the numbers of times that \eqref{eq:ox}, \eqref{eq:conv}, \eqref{eq:fluor} and \eqref{eq:lig} run per silicon atom removed. One silicon atom is consumed, and by premise 2 no intermediate accumulates. Therefore
\begin{equation}
\begin{aligned}
\xi_1&=1 &&\text{(silicon)},\\
\xi_1-3\xi_2&=0 &&(\mathrm{SiO_2}),\\
2\xi_2-\xi_3&=0 &&(\mathrm{Al_2O_3}),\\
2\xi_3-\xi_4&=0 &&(\mathrm{AlF_3}).
\end{aligned}
\label{eq:extent}
\end{equation}
Solving from the top gives
\begin{equation}
\xi_1=1,\qquad \xi_2=\tfrac13,\qquad \xi_3=\tfrac23,\qquad \xi_4=\tfrac43 .
\end{equation}
The use of $\mathrm{HF}$ is $6\xi_3=4$. The use of $\mathrm{AlMe_3}$ has two terms,
\begin{equation}
4\xi_2+2\xi_4=\tfrac43+\tfrac83=4,
\label{eq:split}
\end{equation}
the first for conversion and the second for removal. The weighted sum of the four steps is
\begin{equation}
\mathrm{Si+O_2+4\,HF+4\,AlMe_3\longrightarrow SiMe_4+4\,AlFMe_2+2\,H_2O}.
\label{eq:net}
\end{equation}

\paragraph{On ``at least'': why the sum is a floor.}
Equation \eqref{eq:net} shows that the numbers in \eqref{eq:floor} suffice. That smaller numbers cannot suffice needs a separate argument, which must cover every path allowed by premises 1 to 3. Let $x_{\mathrm O}$, $x_{\mathrm F}$ and $x_{\mathrm A}$ be the numbers of $\mathrm{O_2}$, $\mathrm{HF}$ and $\mathrm{AlMe_3}$ that react. Let $y$, $w$ and $m$ be the numbers of $\mathrm{AlFMe_2}$, $\mathrm{H_2O}$ and $\mathrm{CH_4}$ formed. One $\mathrm{SiMe_4}$ is formed per silicon atom. The balances of the other five elements are
\begin{equation}
\begin{aligned}
\mathrm{O}:&\quad 2x_{\mathrm O}=w,\\
\mathrm{H}:&\quad x_{\mathrm F}+9x_{\mathrm A}=12+6y+2w+4m,\\
\mathrm{F}:&\quad x_{\mathrm F}=y,\\
\mathrm{Al}:&\quad x_{\mathrm A}=y,\\
\mathrm{C}:&\quad 3x_{\mathrm A}=4+2y+m.
\end{aligned}
\label{eq:balance}
\end{equation}
Insert $y=x_{\mathrm A}$ into the carbon balance: $x_{\mathrm A}=4+m$. The fluorine and aluminium balances then give $x_{\mathrm F}=4+m$. Subtract three times the carbon balance from the hydrogen balance:
\begin{equation}
x_{\mathrm F}=2w+m .
\end{equation}
With $x_{\mathrm F}=4+m$ this yields $w=2$, and the oxygen balance yields $x_{\mathrm O}=1$. Altogether
\begin{equation}
x_{\mathrm O}=1,\qquad x_{\mathrm F}=4+m,\qquad x_{\mathrm A}=4+m .
\label{eq:general}
\end{equation}
The number $m$ of methane molecules cannot be negative. Neither can the amount of a reactant that passes through unreacted, which adds to the supply. Each supplied amount is therefore at least the number in \eqref{eq:floor}. The path \eqref{eq:ox}--\eqref{eq:lig} reaches all three bounds together when $m=0$ and no reactant is left over, so none of the bounds can be raised.

\paragraph{On the price of methane.}
Equation \eqref{eq:general} says that each methane molecule costs one further $\mathrm{HF}$ and one further $\mathrm{AlMe_3}$, and no further $\mathrm{O_2}$. The corresponding reaction is
\begin{equation}
\mathrm{HF+AlMe_3\longrightarrow AlFMe_2+CH_4}.
\end{equation}
It removes no silicon, and adding it $m$ times to \eqref{eq:net} reproduces \eqref{eq:general}.

\paragraph{On the number four for $\mathrm{AlMe_3}$.}
There is a short way to see this number. Every aluminium atom enters with three methyl groups and leaves with two. Each $\mathrm{AlMe_3}$ thus gives up one methyl group, net. The silicon atom needs four methyl groups to leave as $\mathrm{SiMe_4}$, so four $\mathrm{AlMe_3}$ are required when no methyl group is lost as methane. Each of the four aluminium atoms takes one fluorine atom with it, which accounts for the four $\mathrm{HF}$.

This count does not ask which $\mathrm{AlMe_3}$ did what. The total follows from the products, whereas the division into $4/3$ and $8/3$ in \eqref{eq:split} uses premise 4. The $4/3$ aluminium atoms brought in by the conversion remain on the surface, first in $\mathrm{Al_2O_3}$ and then in $\mathrm{AlF_3}$. They leave together with the $8/3$ aluminium atoms of the removal step, and $4/3+8/3=4$ is the number of $\mathrm{AlFMe_2}$ in \eqref{eq:net}.

\paragraph{On monomers and dimers.}
If two $\mathrm{AlFMe_2}$ leave as the dimer $\mathrm{Al_2F_2Me_4}$, the ratio of the elements in the product is unchanged. The balances \eqref{eq:balance} hold with $y$ counting $\mathrm{AlFMe_2}$ units, and the floor stays the same.

A mixed dimer $\mathrm{Al_2FMe_5}$ is a different case, since it carries away an additional $\mathrm{AlMe_3}$. Suppose that $y$ such dimers form and that there is no methane. Aluminium requires $x_{\mathrm A}=2y$, and carbon requires $3x_{\mathrm A}=4+5y$. The solution is
\begin{equation}
y=4,\qquad x_{\mathrm A}=8 .
\end{equation}
The floor on $\mathrm{AlMe_3}$ doubles. The fluorine balance $x_{\mathrm F}=y=4$ leaves the floor on $\mathrm{HF}$ unchanged.

\paragraph{On which premise carries which number.}
Relax premise 3 and let a fraction $s$ of the silicon leave as $\mathrm{SiF_4}$, with $0\le s\le1$. Let $g$ molecules of $\mathrm{H_2}$ form as well. Aluminium again leaves as $\mathrm{AlFMe_2}$. Four balances change:
\begin{equation}
\begin{aligned}
\mathrm{H}:&\quad x_{\mathrm F}+9x_{\mathrm A}=12(1-s)+6y+2w+4m+2g,\\
\mathrm{F}:&\quad x_{\mathrm F}=y+4s,\\
\mathrm{C}:&\quad 3x_{\mathrm A}=4(1-s)+2y+m,\\
\mathrm{Si}:&\quad 1=(1-s)+s .
\end{aligned}
\end{equation}
The same elimination as before gives $w=2-g$ and
\begin{equation}
x_{\mathrm O}=1-\tfrac{g}{2},\qquad x_{\mathrm F}=4+m,\qquad x_{\mathrm A}=4(1-s)+m .
\label{eq:relaxed}
\end{equation}
The floor of four $\mathrm{HF}$ survives both changes. The floor of four $\mathrm{AlMe_3}$ rests on the absence of $\mathrm{SiF_4}$, because silicon that leaves with fluorine needs no methyl groups. The floor of one $\mathrm{O_2}$ rests on the absence of $\mathrm{H_2}$: where hydrogen is released as $\mathrm{H_2}$, the oxygen of the water can serve again to oxidise silicon.

\paragraph{On the order of the exposures.}
Let each cycle expose the surface to $\mathrm{O_2}$, then $\mathrm{HF}$, then $\mathrm{AlMe_3}$. The $\mathrm{HF}$ then meets the $\mathrm{Al_2O_3}$ made in the cycle before. The $\mathrm{AlMe_3}$ has two tasks in one exposure: it removes the $\mathrm{AlF_3}$ and converts the new $\mathrm{SiO_2}$. In the periodic regime the two tasks concern equal numbers of silicon atoms, so the sum \eqref{eq:split} applies to each cycle.

A run that starts on bare silicon is not periodic in its first cycle, since no $\mathrm{Al_2O_3}$ is present yet. Let every cycle oxidise and convert $N$ silicon atoms, without waste. After $J$ cycles there have been $J$ conversions and $J-1$ removals, and the total use of $\mathrm{AlMe_3}$ is
\begin{equation}
\left[\tfrac43J+\tfrac83(J-1)\right]N=\left(4J-\tfrac83\right)N .
\label{eq:run}
\end{equation}
Per silicon atom removed this is $4-8/(3J)$, which is less than four. It does not contradict the floor, because premise 2 is violated: the $\mathrm{Al_2O_3}$ of the last conversion is still on the wafer. Its removal by one more exposure to $\mathrm{HF}$ and one to $\mathrm{AlMe_3}$ costs $4N$ and $8N/3$ molecules. The total of $\mathrm{AlMe_3}$ becomes $4JN$, and the floor is met. Without that final removal, the use per silicon atom tends to four as $J$ grows.

\paragraph{On the step from atoms to area.}
Let $n$ be the number of silicon atoms per volume of crystal and $\Delta$ the thickness of silicon lost per cycle. An area $A$ of a blanket wafer loses the volume $A\Delta$, which held $nA\Delta$ atoms. The loss per area is $n\Delta$, and the least dose of reactant $i$ is
\begin{equation}
D_i=\nu_i\,n\,\Delta,\qquad
\nu_{\mathrm{O_2}}=1,\quad \nu_{\mathrm{HF}}=4,\quad \nu_{\mathrm{AlMe_3}}=4 .
\label{eq:dose}
\end{equation}
Here $\Delta$ is a thickness of silicon, not of the oxide that forms from it, because $n$ is the density of the silicon crystal.

The orientation of the surface does not enter \eqref{eq:dose}. For the (100) face this can be checked by counting planes. The cubic cell of edge $a$ in the diamond structure holds eight atoms, so $n=8/a^3$. Its (100) planes carry $2/a^2$ atoms per area and lie $a/4$ apart. A thickness $\Delta$ corresponds to $4\Delta/a$ planes, and
\begin{equation}
\frac{2}{a^2}\,\frac{4\Delta}{a}=\frac{8}{a^3}\,\Delta=n\Delta .
\label{eq:planes}
\end{equation}
The number $4\Delta/a$ need not be an integer, because $\Delta$ is a mean over the area.

\paragraph{Numerical illustration.}
Take a blanket Si(100) wafer, etched on one face at $\Delta=$ 0.4 \AA{} per cycle, with a diameter of 300 mm. The crystal is a model with the assumed atom density $n=$ 5 × 10²² cm$^{-3}$, so the doses below are those of the model. The loss per cycle is
$n\Delta=$ 2.00 × 10¹⁴ silicon atoms per cm$^2$. By \eqref{eq:planes} this is 0.295 of one (100) plane. Equations \eqref{eq:dose} and \eqref{eq:split} give the least doses per cycle:

\begin{center}
\begin{tabular}{lccc}
Reactant & per Si atom & molecules per cm$^2$ & mol per wafer face\\
\hline
$\mathrm{O_2}$ & $1$ & 2.00 × 10¹⁴ & 2.35 × 10⁻⁷\\
$\mathrm{HF}$ & $4$ & 8.00 × 10¹⁴ & 9.39 × 10⁻⁷\\
$\mathrm{AlMe_3}$, conversion & $4/3$ & 2.67 × 10¹⁴ & 3.13 × 10⁻⁷\\
$\mathrm{AlMe_3}$, removal & $8/3$ & 5.33 × 10¹⁴ & 6.26 × 10⁻⁷\\
$\mathrm{AlMe_3}$, total & $4$ & 8.00 × 10¹⁴ & 9.39 × 10⁻⁷
\end{tabular}
\end{center}

Under premises 1 to 3, a periodic cycle that removes this thickness cannot run on less $\mathrm{O_2}$, $\mathrm{HF}$ or total $\mathrm{AlMe_3}$ than the table states.